\section*{Adatom density around an absorbing island in a screened medium}

\section{The form of the answer}

Let $n$ be the number of adatoms per unit area around one fixed circular island of radius $R$. Atoms arrive at the rate $F$ per unit area and diffuse isotropically with coefficient $D$. Away from the island they are also lost to their surroundings, and this loss introduces a length $z$. In a steady state no clock remains, so $F$ and $D$, the only quantities that contain time, can enter only as $F/D$, which has the dimension of an inverse fourth power of length. If the loss is proportional to $n$, the problem is linear and $n$ is proportional to $F$. Circular symmetry leaves one coordinate, the distance $r$ from the island centre. Therefore
\begin{equation}
n(r)=\frac{Fz^2}{D}\,g\!\left(\frac rz,\frac Rz\right).
\label{eq:form}
\end{equation}
If the edge absorbs perfectly and so adds no length of its own, temperature and flux can change the relative profile $g$ only through the two lengths; an attachment barrier, treated below, adds a third length that depends on temperature. No quantum constant appears, so the algebra holds in atomic units or any other consistent set.

\section{Atom balance and its solution}

Define $z$ by writing the loss rate per unit area as $Dn/z^2$, with the same $z$ everywhere outside the island. The steady balance of diffusion, arrival and loss is
\begin{equation}
D\left(n''+\frac{n'}r\right)+F-\frac{D}{z^2}\,n=0,\qquad r>R.
\label{eq:balance}
\end{equation}
A prime denotes a derivative with respect to the argument. Every atom that reaches the edge is absorbed and none detaches, so $n(R)=0$. Far away the density is uniform, the derivatives vanish, and
\begin{equation}
n_{\rm far}=\frac{Fz^2}{D}.
\label{eq:far}
\end{equation}

Let $u=1-n/n_{\rm far}$ be the relative depletion. Inserting $n=n_{\rm far}(1-u)$ in \eqref{eq:balance}, the constant terms cancel by \eqref{eq:far}. Division by $-Dn_{\rm far}$ leaves
\begin{equation}
u''+\frac{u'}r-\frac{u}{z^2}=0,\qquad u(R)=1,\qquad u\ \hbox{bounded}.
\label{eq:u}
\end{equation}

A decaying solution can be constructed from the integral
\begin{equation}
K_0(x)=\int_0^\infty e^{-x\cosh t}\,dt,\qquad x>0.
\label{eq:K}
\end{equation}
Each derivative with respect to $x$ brings down a factor $-\cosh t$. With $\cosh^2t-1=\sinh^2t$,
\begin{align}
K_0''+\frac{K_0'}x-K_0
&=\int_0^\infty\left(\sinh^2t-\frac{\cosh t}{x}\right)e^{-x\cosh t}\,dt\nonumber\\
&=-\frac1x\int_0^\infty\frac{d}{dt}\left(\sinh t\,e^{-x\cosh t}\right)dt=0.
\label{eq:bessel}
\end{align}
The bracket vanishes at $t=0$ because of $\sinh t$, and at infinity because of the exponential. Since $\cosh t\ge1+t^2/2$, we also have $K_0(x)\le\sqrt{\pi/(2x)}\,e^{-x}$, so $K_0$ decays. Thus $K_0(r/z)$ solves the differential equation in \eqref{eq:u}, and dividing by its edge value gives $u(R)=1$.

No other bounded radial solution exists. The difference $w$ of two such solutions obeys $(rw')'=rw/z^2$ and $w(R)=0$. Hence
\begin{equation}
(rww')'=w(rw')'+r(w')^2
=r\left[\frac{w^2}{z^2}+(w')^2\right]\ge0.
\label{eq:unique}
\end{equation}
The quantity $rww'$ starts from zero at $R$. If $w$ is not zero everywhere, then beyond some $r_1$ it is at least a positive constant $c$. This gives $(w^2)'\ge2c/r$ and $w^2\ge2c\ln(r/r_1)$, which is unbounded. The contradiction shows that $w=0$, and therefore
\begin{equation}
\frac{n(r)}{n_{\rm far}}=1-\frac{K_0(r/z)}{K_0(R/z)},\qquad r\ge R.
\label{eq:profile}
\end{equation}

\section{Capture and the origin of screening}

Define $K_1=-K_0'$. Differentiating \eqref{eq:profile} gives two minus signs that cancel:
\begin{equation}
n'(R)=\frac{n_{\rm far}}z\,\frac{K_1(R/z)}{K_0(R/z)}.
\label{eq:slope}
\end{equation}
The inward current per unit edge length is $Dn'(R)$. Multiplying by the perimeter $2\pi R$ gives the capture rate
\begin{equation}
J=D\sigma n_{\rm far},\qquad
\sigma=2\pi\frac Rz\frac{K_1(R/z)}{K_0(R/z)}.
\label{eq:sigma}
\end{equation}
The pure number $\sigma$ is the capture number.

The meaning of $z$ depends on what removes the atoms. If evaporation after a mean time $\tau$ is the only loss, then $D/z^2=1/\tau$, so $z=\sqrt{D\tau}$ and $n_{\rm far}=F\tau$. In that case \eqref{eq:profile} solves the continuum problem without further approximation.

In submonolayer growth the loss can be modelled as capture by other islands. Let there be $N$ equal islands per unit area. Replacing them by a uniform medium gives a loss $D\sigma Nn$ per unit area, so
\begin{equation}
\frac1{z^2}=\sigma N.
\label{eq:self}
\end{equation}
This is a mean-field closure. It places sinks even next to the island edge, where no other island can sit, and it neglects correlations between island positions. The resulting error is not simply proportional to the coverage $\theta=\pi R^2N$ and can remain large when $\theta$ is small. Combining \eqref{eq:far}, \eqref{eq:sigma} and \eqref{eq:self},
\begin{equation}
J=D\sigma\frac{Fz^2}{D}=F\sigma z^2=\frac FN .
\label{eq:share}
\end{equation}
Each island collects the atoms that fall on an area $1/N$, its mean capture zone. Multiplying \eqref{eq:self} by $R^2$ and inserting $\sigma$ shows that the coverage alone fixes $R/z$:
\begin{equation}
\frac Rz\frac{K_0(R/z)}{K_1(R/z)}=2\theta .
\label{eq:theta}
\end{equation}

\section{Depletion as a probability}

On a square lattice of spacing $a$, let an atom hop to each neighbour at rate $h$. Each hop changes one coordinate by $\pm a$, so the mean square displacement grows at the rate $4ha^2$. In two dimensions this equals $4D$, hence $D=ha^2$. The atom is lost to the medium at the rate $D/z^2=ha^2/z^2$. Let $P$ be the probability that it reaches the chosen island before being lost. Its next event is one of the four hops or the loss, so
\begin{equation}
\left(4+\frac{a^2}{z^2}\right)P=\sum_{\rm neighbours}P_{\rm nb}.
\label{eq:walk}
\end{equation}
For smooth $P$, the sum minus $4P$ is $a^2\nabla^2P$ to leading order. Thus $\nabla^2P=P/z^2$, with $P=1$ at the edge and $P\to0$ far away. This is the problem for $u$, and so
\begin{equation}
P(r)=\frac{K_0(r/z)}{K_0(R/z)}.
\label{eq:prob}
\end{equation}
An adatom density is low near the island because an atom there is likely to be absorbed soon.

The same reading gives the capture zone. Writing \eqref{eq:u} as $(ru')'=ru/z^2$ and integrating from $R$ to infinity gives $-Ru'(R)=z^{-2}\int_R^\infty ru\,dr$. Since $\sigma=-2\pi Ru'(R)$,
\begin{equation}
\sigma z^2=\int_R^\infty P(r)\,2\pi r\,dr.
\label{eq:zone}
\end{equation}
The capture area counts each landing place with its probability of delivering an atom to the island. It is not a region with a sharp boundary. A larger $z$ means a smaller loss rate along the same paths, so $P$ and the integral increase with $z$. The integral runs from zero to infinity as $z$ does. Equation \eqref{eq:self}, written $\sigma z^2=1/N$, therefore has one root.

\section{Small and large islands}

For small argument, substitute $s=(x/2)e^t$ in \eqref{eq:K}. Then $x\cosh t=s+x^2/(4s)$ and $dt=ds/s$, so
\begin{equation}
K_0(x)=\int_{x/2}^{\infty}e^{-s-x^2/(4s)}\frac{ds}{s}.
\label{eq:small}
\end{equation}
Omitting $x^2/(4s)$ changes the integral by at most $\int_{x/2}^\infty x^2/(4s^2)\,ds=x/2$, because $1-e^{-y}\le y$. Integrating the remainder by parts gives
\begin{equation}
\int_{x/2}^{\infty}\frac{e^{-s}}s\,ds
=-e^{-x/2}\ln\frac x2+\int_{x/2}^{\infty}e^{-s}\ln s\,ds .
\label{eq:parts}
\end{equation}
As $x\to0$ the last integral tends to $-\gamma$, where $\gamma$ is Euler's constant. Hence $K_0(x)\simeq-\ln(x/2)-\gamma$. When both $R$ and $r$ are much smaller than $z$, \eqref{eq:profile} becomes
\begin{equation}
\frac{n(r)}{n_{\rm far}}\simeq
\frac{\ln(r/R)}{\ln(2z/R)-\gamma}.
\label{eq:near}
\end{equation}
At fixed $r$ this ratio tends to zero as $z\to\infty$, while $n_{\rm far}=Fz^2/D$ grows without limit. Without screening there is no far value to which the density could be referred. In three dimensions the corresponding equation is $(ru)''=ru/z^2$, and its decaying solution is $u=(R/r)e^{-(r-R)/z}$. There the relative density keeps the finite limit $1-R/r$. The stronger role of screening on a surface comes from the logarithm.

For large argument, small $t$ dominates \eqref{eq:K}. With $\cosh t\simeq1+t^2/2$, the Gaussian integral gives $K_0(x)\simeq\sqrt{\pi/(2x)}\,e^{-x}$. The extra factor $\cosh t$ in $K_1$ is then close to one, so $K_1/K_0\to1$. For $R\gg z$ and $r-R\ll R$,
\begin{equation}
\frac{n(r)}{n_{\rm far}}\simeq1-e^{-(r-R)/z},\qquad
\frac{J}{2\pi R}\simeq\frac{Dn_{\rm far}}z .
\label{eq:step}
\end{equation}
The edge then acts as a straight step, fed from a strip of width $z$.

\section{An edge that resists attachment}

Suppose that the hop into the island has an extra barrier $E_b$. At a straight lattice edge, let $n_1$ be the density at the last site outside. One site holds $n_1a^2$ atoms on average and occupies an edge length $a$. The current per unit length into the island is therefore $han_1e^{-E_b/kT}$. Equating it to $Dn'=ha^2n'$ gives $n_1=an'e^{E_b/kT}$. The continuum boundary lies one spacing further in, so $n(R)=n_1-an'$, or
\begin{equation}
n(R)=\ell\,n'(R),\qquad \ell=a\left(e^{E_b/kT}-1\right).
\label{eq:ell}
\end{equation}
The bounded solution is $n=n_{\rm far}[1-CK_0(r/z)]$. Condition \eqref{eq:ell} reads $1-CK_0(R/z)=(\ell/z)CK_1(R/z)$, hence
\begin{equation}
\frac{n(r)}{n_{\rm far}}=1-\frac{K_0(r/z)}{K_0(R/z)+(\ell/z)K_1(R/z)}.
\label{eq:robin}
\end{equation}
At fixed $z$ and $n_{\rm far}$, the capture rate changes by the factor
\begin{equation}
\frac{J_b}{J}=\frac{K_0(R/z)}{K_0(R/z)+(\ell/z)K_1(R/z)}.
\label{eq:ratio}
\end{equation}
If all islands have the barrier and $z$ is found again from $\sigma z^2=1/N$ with the reduced $\sigma$, each still collects $F/N$. The adatom density rises until it drives that current.

\section{Numbers for submonolayer growth}

Consider rough typical values for silver growing on Ag(100) at 300 K: a diffusion barrier of 0.40 eV, an attempt rate of $10^{13}$ s$^{-1}$, a site spacing of 0.29 nm and a flux of 0.01 monolayer (ML) per second. The island data, $N=0.005$ nm$^{-2}$ and $R=2.0$ nm, are chosen, not predicted from the flux. With $kT=0.02585$ eV,
\begin{align}
h&=10^{13}e^{-0.40/0.02585}\ {\rm s}^{-1}=1.9\times10^6\ {\rm s}^{-1},\nonumber\\
D&=ha^2=1.60\times10^5\ {\rm nm^2\,s^{-1}},\nonumber\\
\theta&=\pi(2.0)^2(0.005)=0.063.
\label{eq:inputs}
\end{align}
The root of \eqref{eq:theta} is $R/z=0.286$, where $K_0=1.416$ and $K_1=3.224$. Thus
\begin{align}
z&=6.99\ {\rm nm}=69.9\ \hbox{\AA},\qquad
\sigma=2\pi(0.286)\frac{3.224}{1.416}=4.09,\nonumber\\
n_{\rm far}a^2&=\frac{0.01\times(6.99)^2}{1.60\times10^5}\ {\rm ML}
=3.0\times10^{-6}\ {\rm ML}.
\label{eq:result}
\end{align}
Each island captures about 24 atoms per second from its mean area of 200 nm$^2$.

The density recovers to half its far value at $r=4.6$ nm and to 90 percent at 12.8 nm. At 3 nm, \eqref{eq:profile} gives 0.256 and the logarithm \eqref{eq:near} gives 0.297, which is 16 percent higher. The logarithm is only a rough guide here because $r/z$ is not small. A direct finite-volume solution of \eqref{eq:balance}, closed at $R+20z$, differs from \eqref{eq:profile} by at most $3.3\times10^{-6}$ of the far value.

The discrete lattice has a larger effect. An atom outside $R$ makes a last hop of length $a$ and is absorbed at a site between $R-a$ and $R$ from the centre. Apart from small finite-difference errors, the lattice density must lie between the formulas for these two radii. A hopping calculation was tested against these bounds for $R+a<r<2z$, with an allowance of 0.005 of the far value, and satisfied them. Its largest departure from the formula for $R$ was 0.054 of the far value, falling to 0.024 when the spacing was halved at fixed $R$ and $z$. Of 4000 random walks started at 4.93 nm, a fraction $0.445\pm0.008$ reached the island. The lattice equation \eqref{eq:walk} gives 0.441 and the continuum formula \eqref{eq:prob} gives 0.463.

\section{Island correlations}

The area $\pi z^2$ contains on average only 0.77 islands. The mean-field medium is thus not an average over many sinks within one screening length, and its accuracy has to be examined. For this purpose the uniform loss was removed and other absorbing islands were placed explicitly on the lattice, with the same $N$ and $R$. Two ensembles had 12 periodic arrangements of 20 islands each. Centres were placed at random, at least 4.58 nm apart in the nearly random ensemble and 8.49 nm apart in the spaced one. A regular square array was the third case.

The mean density on the bare surface, divided by the mean-field $n_{\rm far}$, was $0.893\pm0.020$ for nearly random islands, $0.697\pm0.012$ for spaced islands and 0.544 for the square array. The uncertainties are standard errors over these 12 arrangements. For nearly random islands this set is too small: 60 arrangements give $0.965\pm0.019$, with a scatter of about 0.15 between arrangements, so the value 0.893 is low and its error is understated. The errors also do not include the effect of the cell size: fixing 20 islands in each periodic cell suppresses density variations over larger distances, which lowers the mean for nearly random islands by an amount of the order of one part in 20. All three ratios compare lattice islands with the continuum $n_{\rm far}$. The same closure solved on the lattice gives a far density 6 percent higher, and the square-array value falls from 0.544 to about 0.495 when the spacing is reduced to $a/8$ at fixed $R$ and $N$. More even spacing lowers the density in these three cases. A plausible reason, not tested separately, is that it removes large voids, where the density is high because atoms must diffuse far to reach an island.

The average profiles say more than the means. Multiplying each profile, measured relative to its own bare mean, by the mean of the same 12 arrangements expresses it in units of $n_{\rm far}$:
\begin{center}
\begin{tabular}{ccccc}
$r$ (nm) & Eq.~\eqref{eq:profile} & one island, lattice & random & spaced\\
3 & 0.256 & 0.287 & 0.28 & 0.28\\
5 & 0.545 & 0.565 & 0.56 & 0.53\\
10 & 0.835 & 0.842 & 0.83 & 0.70\\
15 & 0.933 & 0.935 & 0.92 & 0.70
\end{tabular}
\end{center}
In these cells, and at these distances, the nearly random result follows that for one lattice island in a uniform medium to about two percent. With spaced islands the profile agrees close to the edge but levels off at a lower density.

The agreement near the edge follows from conservation. All atoms landing on the bare surface must be captured, so the mean current per island is $F(1-\theta)/N$, close to \eqref{eq:share} in every arrangement. Close to the edge, arrivals between $R$ and $r$ are a small part of this current. Then $2\pi rDn'\simeq J$ for the angular average, and integration gives $n\simeq(J/2\pi D)\ln(r/R)$. With $J=F(1-\theta)/N$ and $R=2.0$ nm this gives $0.25\,n_{\rm far}$ at 3 nm, below the tabulated 0.28 by about as much as \eqref{eq:profile} lies below the one-island lattice value. The positions of the other islands matter further out. For spaced islands, therefore, \eqref{eq:profile} with $z$ from \eqref{eq:self} describes the inner part of the depletion better than the outer part.

\section{The model beside the real surface}

The barrier, attempt rate and flux above are rough values for the silver case, and the result inherits their uncertainty: $D$ changes exponentially with the barrier. At fixed $N$ and $R$, however, $z$ does not depend on $D$, as \eqref{eq:theta} shows. The assumption most open to question is the absence of correlation. In a mean-field estimate, pairs of adatoms meet at a rate proportional to $Dn^2$. If a pair is already stable and starts an island, new islands form at a quarter of the far rate where the density is half its far value. Nucleation itself then tends to keep islands apart. Going from the nearly random to the spaced ensemble lowers the mean density by roughly a quarter: 22 percent with 12 nearly random arrangements and 28 percent with 60.

An attachment barrier could matter as much. A trial value $E_b=0.05$ eV, not claimed for silver, gives $\ell=1.72$ nm. Equation \eqref{eq:ratio} then gives a capture ratio of 0.641 at fixed $z$ and $n_{\rm far}$, while the lattice calculation for the round island gives 0.690. The formula for $\ell$ was derived for a straight edge, and a stepped round edge offers more entry bonds per unit length. This may explain the difference, but it was not isolated.

Other neglected effects on the steady atom balance are small for these numbers. Pair nucleation, estimated with a capture radius $a$ at the far density, removes 0.7 percent as many atoms as the islands do. If every pair is a stable new island, however, this rate raises $N$ by about 8 percent per second. The fixed $N$ therefore describes the field at one moment, not the whole deposition. With a rough energy of 0.5 eV to form an adatom from a kink, the equilibrium density at a straight edge is 0.13 percent of $n_{\rm far}$. Detachment grows quickly on heating. With a rough desorption energy of 2.0 eV, evaporation is negligible, about $10^{-24}$ of island capture. The density relaxes in a time of the order of $z^2/D=3\times10^{-4}$ s, against 6.3 s to deposit the island coverage. The edge advances at 0.16 nm s$^{-1}$, and this speed times $z/D$ is $7\times10^{-6}$, which justifies a fixed edge in a steady field. Noncircular shapes, a spread of island sizes and elastic or electronic interactions between adatoms and islands are not included in these estimates. The values used here are listed in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
temperature 300 K, kT 0.02585 eV
diffusion barrier (rough) 0.40 eV
attempt rate (rough) 1e+13 1/s
site spacing (rough) 0.29 nm, flux 0.01 ML/s
island density 0.005 1/nm2, radius 2.0 nm
hop rate to each neighbour 1.907e+06 1/s
diffusion coefficient D 1.604e+05 nm2/s
arrival rate F 0.1189 1/(nm2 s)
island coverage 0.0628 (fraction)
deposition time for this coverage 6.28 s
screening length z 6.990 nm = 69.90 angstrom
R/z 0.2861, K0(R/z) 1.4160, K1(R/z) 3.2241
capture number sigma 4.0931 (no unit)
far density 3.047e-06 ML
area feeding one island, 1/N 200.0 nm2
atoms captured per island 23.78 1/s
islands within area pi z^2: 0.768
half recovery at r = 4.59 nm
90 percent recovery at r = 12.75 nm
largest radial-solver difference 3.3e-06
density / far value: r, formula, one island on lattice
  3 nm: 0.2560, 0.2873
  5 nm: 0.5447, 0.5654
  10 nm: 0.8347, 0.8417
  15 nm: 0.9327, 0.9352
near-field logarithm at 3 nm 0.2965
largest lattice difference, real spacing 0.0538
largest lattice difference, half spacing 0.0237
walk start 4.93 nm, walkers 4000
reach island: walks 0.4447 +/- 0.0079
reach island: lattice 0.4410, formula 0.4626
explicit islands: mean bare density / mean-field far value
  nearly random 0.893 +/- 0.020
  mutually spaced 0.697 +/- 0.012
  regular square array 0.544
least centre distance, random 4.58 nm
least centre distance, spaced 8.49 nm
density / own bare mean: r, random, spaced
  3 nm: 0.316, 0.403
  5 nm: 0.631, 0.767
  10 nm: 0.928, 1.004
  15 nm: 1.025, 1.006
trial extra edge barrier 0.05 eV
edge length for that barrier 1.716 nm
capture ratio with barrier, formula 0.641
capture ratio with barrier, lattice 0.690
nucleation loss / island capture 6.72e-03
formation energy from kink (rough) 0.5 eV
straight-edge equilibrium / far density 1.31e-03
desorption energy (rough) 2.0 eV
evaporation loss / island capture 7.7e-25
relaxation time z^2/D 3.05e-04 s
island edge speed 0.159 nm/s
edge speed times z/D 6.9e-06 (no unit)
\end{verbatim}
